# Two-Limit J = 1 Series from Singlet and Triplet Quantum Defects: a program that tests the result

```python
"""
Two-limit J = 1 levels of a doublet-P core plus one s electron.
Result under test: with E = I_i - R/nu_i^2, the levels obey
  cos pi(nu1+nu2+muS+muT) = cos(pi d) cos pi(nu1-nu2)
                            - (1/3) sin(pi d) sin pi(nu1-nu2),  d = muS-muT.
nu1, nu2 : effective quantum numbers below the core limits 3/2 and 1/2
muS, muT : quantum defects of the singlet and triplet P series
U        : recoupling matrix, rows = core 3/2, 1/2; columns = singlet, triplet
Internal units: hartree and bohr; the lower limit is the zero of energy.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

pi = np.pi
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
rydberg_ev = const.m_e * const.e**4 / (8 * const.epsilon_0**2 * const.h**2) / const.e
assert abs(rydberg_ev - HARTREE_EV / 2) < 1e-6

# ---------- recoupling matrix from explicit Clebsch-Gordan sums ----------
U = np.array([[np.sqrt(2), 1.0], [-1.0, np.sqrt(2)]]) / np.sqrt(3)
half = Rational(1, 2)


def overlap(core_j, total_spin):
    total = 0
    for ml in (-1, 0, 1):
        for ms in (-half, half):
            for me in (-half, half):
                if ml + ms + me != 1:
                    continue
                if abs(ml + ms) > core_j or abs(ms + me) > total_spin:
                    continue
                jj = (clebsch_gordan(1, half, core_j, ml, ms, ml + ms)
                      * clebsch_gordan(core_j, half, 1, ml + ms, me, 1))
                ls = (clebsch_gordan(half, half, total_spin, ms, me, ms + me)
                      * clebsch_gordan(1, total_spin, 1, ml, ms + me, 1))
                total += jj * ls
    return float(total)


U_sum = np.array([[overlap(j, s) for s in (0, 1)] for j in (3 * half, half)])
assert np.allclose(U, U_sum, atol=1e-12)


# ---------- angular operators in the 12-dimensional product space ----------
def z_and_plus(j):
    m = np.arange(j, -j - 1, -1)
    return np.diag(m), np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)


def embed(matrix, place):
    factors = [np.eye(3), np.eye(2), np.eye(2)]
    factors[place] = matrix
    return np.kron(np.kron(factors[0], factors[1]), factors[2])


def dot(a, b):
    return a[0] @ b[0] + 0.5 * (a[1] @ b[1].T + a[1].T @ b[1])


orbital = [embed(m, 0) for m in z_and_plus(1)]
core_spin = [embed(m, 1) for m in z_and_plus(0.5)]
outer_spin = [embed(m, 2) for m in z_and_plus(0.5)]
one = np.eye(12)
core_half = (0.5 * one - dot(orbital, core_spin)) / 1.5
singlet = 0.25 * one - dot(core_spin, outer_spin)
J2 = 3.5 * one + 2 * (dot(orbital, core_spin) + dot(orbital, outer_spin)
                      + dot(core_spin, outer_spin))
Jz = orbital[0] + core_spin[0] + outer_spin[0]
values, vectors = np.linalg.eigh(J2 + 10 * (Jz - one) @ (Jz - one))
B = vectors[:, np.abs(values - 2) < 1e-8]
assert B.shape[1] == 2
half2 = B.T @ core_half @ B
singlet2 = B.T @ singlet @ B
triplet2 = np.eye(2) - singlet2
singlet_in_half = np.trace(singlet2 @ half2)
assert abs(singlet_in_half - U[1, 0]**2) < 1e-12
values, vectors = np.linalg.eigh(J2)
for J, upper_share in ((0, 1.0), (2, 0.0)):
    C = vectors[:, np.abs(values - J * (J + 1)) < 1e-8]
    assert C.shape[1] == 2 * J + 1
    assert np.allclose(C.T @ singlet @ C, 0, atol=1e-12)
    assert np.allclose(C.T @ core_half @ C, upper_share * np.eye(2 * J + 1))

# ---------- Coulomb pair: second solution smooth in energy ----------
mp.mp.dps = 30


def second_solution(nu, r):
    nu, r = mp.mpf(nu), mp.mpf(r)
    z = 2 * r / nu
    f = r * mp.exp(-r / nu) * mp.hyp1f1(1 - nu, 2, z)
    decaying = mp.gamma(1 - nu) * mp.whitw(nu, mp.mpf(1) / 2, z)
    return -decaying / (2 * mp.pi) - mp.cot(mp.pi * nu) * f


g_limit = mp.sqrt(mp.mpf(1) / 2) * mp.bessely(1, mp.sqrt(8))
g_20, g_40 = second_solution("20.3", 1), second_solution("40.7", 1)
slope_20 = (g_20 - g_limit) * mp.mpf("20.3")**2
slope_40 = (g_40 - g_limit) * mp.mpf("40.7")**2
assert abs(g_40 - g_limit) < 1e-2
assert abs(slope_20 / slope_40 - 1) < 0.05


# ---------- quantization condition and its consequences ----------
def condition(nu1, nu2, muS, muT, cos2theta=1 / 3):
    d = muS - muT
    return (np.cos(pi * (nu1 + nu2 + muS + muT))
            - np.cos(pi * d) * np.cos(pi * (nu1 - nu2))
            + cos2theta * np.sin(pi * d) * np.sin(pi * (nu1 - nu2)))


def boundary_matrix(nu1, nu2, muS, muT):
    return U * np.sin(pi * np.add.outer([nu1, nu2], [muS, muT]))


rng = np.random.default_rng(1)
for sample in rng.uniform(0, 5, (20, 4)):
    determinant = np.linalg.det(boundary_matrix(*sample))
    assert abs(condition(*sample) + 2 * determinant) < 1e-11


def lower_series_defect(nu2, muS, muT):
    sS, sT = np.sin(pi * (nu2 + muS)), np.sin(pi * (nu2 + muT))
    top = 2 * sT * np.sin(pi * muS) + sS * np.sin(pi * muT)
    bottom = 2 * sT * np.cos(pi * muS) + sS * np.cos(pi * muT)
    return np.arctan2(top, bottom) / pi % 1


for nu2 in (6.13, 7.58, 9.91):
    M = lower_series_defect(nu2, 0.1, 0.35)
    assert abs(np.linalg.det(boundary_matrix(12 - M, nu2, 0.1, 0.35))) < 1e-12
small_S, small_T = 0.30, 0.32
nu2_small = 8.4 - (small_S + 2 * small_T) / 3
M_small = lower_series_defect(nu2_small, small_S, small_T)
jj_mean = (2 * small_S + small_T) / 3
jj_error = abs((M_small - jj_mean + 0.5) % 1 - 0.5)
assert jj_error < 2 * (small_S - small_T)**2

# ---------- model atom ----------
delta_ev, radius_nm, depth_S_ev, depth_T_ev = 0.1, 0.05, 15.0, 40.0
delta = delta_ev / HARTREE_EV
radius = radius_nm / BOHR_NM


def radial_matrices(scale, size=120):
    """Coulomb Hamiltonian, overlap and unit Gaussian in s-wave Sturmians."""
    k = np.arange(size)
    off = -np.sqrt((k[:-1] + 1.0) * (k[:-1] + 2)) / (2 * scale)
    S = np.diag((k + 1) / scale) + np.diag(off, 1) + np.diag(off, -1)
    H = np.diag(scale * (k + 1) - 1) - 0.5 * scale**2 * S
    t, w = np.polynomial.legendre.leggauss(240)
    r, w = 3.5 * (t + 1), 3.5 * w
    x = 2 * scale * r
    u = np.array([x * np.exp(-x / 2) * eval_genlaguerre(int(n), 1, x)
                  / np.sqrt(n + 1) for n in k])
    return H, S, (u * (w * np.exp(-(r / radius)**2))) @ u.T


def coupled_levels(scale):
    H, S, G = radial_matrices(scale)
    full = (np.kron(np.eye(2), H) + delta * np.kron(half2, S)
            - depth_S_ev / HARTREE_EV * np.kron(singlet2, G)
            - depth_T_ev / HARTREE_EV * np.kron(triplet2, G))
    E, c = eigh(full, np.kron(np.eye(2), S))
    upper = np.sum(c * (np.kron(half2, S) @ c), axis=0)
    sing = np.sum(c * (np.kron(singlet2, S) @ c), axis=0)
    return E, upper, sing


H0, S0, G0 = radial_matrices(0.15)
hydrogen = eigh(H0, S0, eigvals_only=True)[:12]
assert np.allclose(hydrogen, -0.5 / np.arange(1, 13)**2, atol=1e-9)


def single_limit_defects(depth_ev):
    E = eigh(H0 - depth_ev / HARTREE_EV * G0, S0, eigvals_only=True)[:14]
    return E, np.arange(1, 15) - 1 / np.sqrt(-2 * E)


E_S, mu_S_n = single_limit_defects(depth_S_ev)
E_T, mu_T_n = single_limit_defects(depth_T_ev)
muS, muT = mu_S_n[7], mu_T_n[7]


def constant_defects(E):
    return muS, muT


def line(E, E_n, mu_n):
    slope = (mu_n[11] - mu_n[4]) / (E_n[11] - E_n[4])
    return mu_n[4] + slope * (E - E_n[4])


def drifting_defects(E):
    # energy is measured from the mean core energy of each LS channel
    return (line(E - delta / 3, E_S, mu_S_n),
            line(E - 2 * delta / 3, E_T, mu_T_n))


def effective_numbers(E):
    return 1 / np.sqrt(-2 * E), 1 / np.sqrt(2 * (delta - E))


def predicted_levels(defects, E_low, E_high):
    def F(E):
        return condition(*effective_numbers(E), *defects(E))
    nu = np.linspace(1 / np.sqrt(-2 * E_low), 1 / np.sqrt(-2 * E_high), 20001)
    grid = -0.5 / nu**2
    sign = np.sign(F(grid))
    places = np.nonzero(sign[:-1] * sign[1:] < 0)[0]
    return np.array([brentq(F, grid[i], grid[i + 1], xtol=1e-14) for i in places])


E_all, upper_all, singlet_all = coupled_levels(0.15)
bound = E_all < 0
E_all, upper_all, singlet_all = E_all[bound], upper_all[bound], singlet_all[bound]
nu1_all = effective_numbers(E_all)[0]
chosen = np.nonzero((nu1_all > 4.5) & (nu1_all < 13))[0]
first, last = chosen[0], chosen[-1]
E_low = 0.5 * (E_all[first - 1] + E_all[first])
E_high = 0.5 * (E_all[last] + E_all[last + 1])
E_exact, upper_exact = E_all[chosen], upper_all[chosen]
E_other_basis = coupled_levels(0.2)[0][chosen]
assert np.max(np.abs(E_other_basis - E_exact)) < 1e-7

E_pred = predicted_levels(constant_defects, E_low, E_high)
E_drift = predicted_levels(drifting_defects, E_low, E_high)
assert len(E_pred) == len(E_exact) == len(E_drift)
nu1, nu2 = effective_numbers(E_exact)
# an error x in a defect moves a level by at most x / nu2^3 hartree
error_const = np.max(np.abs(E_pred - E_exact) * nu2**3)
error_drift = np.max(np.abs(E_drift - E_exact) * nu2**3)
assert error_const < 0.01
assert error_drift < 0.5 * error_const

residual_right = np.max(np.abs(condition(nu1, nu2, muS, muT)))
residual_swapped = np.max(np.abs(condition(nu1, nu2, muS, muT, -1 / 3)))
assert residual_swapped > 4 * residual_right


def upper_weight(E):
    n1, n2 = effective_numbers(E)
    A = np.linalg.svd(boundary_matrix(n1, n2, muS, muT))[2][-1]
    Z = (U * np.cos(pi * np.add.outer([n1, n2], [muS, muT]))) @ A
    w = Z**2 * np.array([n1, n2])**3
    return w[1] / w.sum()


upper_pred = np.array([upper_weight(E) for E in E_pred])
weight_error = np.max(np.abs(upper_pred - upper_exact))
assert weight_error < 0.05
pair = singlet_all[2:4]
assert pair.max() > 0.9 and pair.min() < 0.1

# ---------- printed results ----------
print(f"Rydberg energy R: {rydberg_ev:.6f} eV")
print(f"U row core 3/2 (singlet, triplet): {U_sum[0, 0]:.6f} {U_sum[0, 1]:.6f}")
print(f"U row core 1/2 (singlet, triplet): {U_sum[1, 0]:.6f} {U_sum[1, 1]:.6f}")
print(f"singlet share in core 1/2, from operators: {singlet_in_half:.6f}")
print(f"g at r = 1 bohr, zero-energy limit: {float(g_limit):.6f} bohr")
print(f"g at r = 1 bohr, nu = 20.3: {float(g_20):.6f} bohr")
print(f"g at r = 1 bohr, nu = 40.7: {float(g_40):.6f} bohr")
print(f"(g - limit)*nu^2 at nu = 20.3, 40.7: "
      f"{float(slope_20):.5f} {float(slope_40):.5f} bohr")
print(f"small-difference test, muS and muT: {small_S:.2f} {small_T:.2f}")
print(f"  nu2, exact defect M, mean (2muS+muT)/3: "
      f"{nu2_small:.5f} {M_small:.6f} {jj_mean:.6f}")
print(f"core splitting: {delta_ev:.3f} eV")
print(f"well radius: {radius_nm:.3f} nm")
print(f"well depth singlet, triplet: {depth_S_ev:.1f} {depth_T_ev:.1f} eV")
print(f"nu2 at the lower limit: {np.sqrt(rydberg_ev / delta_ev):.4f}")
for n in (5, 8, 12):
    print(f"single-limit defects at n = {n} (singlet, triplet): "
          f"{mu_S_n[n - 1]:.5f} {mu_T_n[n - 1]:.5f}")
print(f"jj mean defects, lower and upper series: "
      f"{(2 * muS + muT) / 3:.5f} {(muS + 2 * muT) / 3:.5f}")
for i in (2, 3):
    print(f"n = 2 pair: energy {E_all[i] * HARTREE_EV:.4f} eV, "
          f"singlet probability {singlet_all[i]:.5f}")
print("levels below the lower limit; w = weight of core 1/2")
print("E exact/meV  E predicted/meV  nu1      nu2      w exact  w predicted")
for a, b, p, q, s, t in zip(E_exact, E_pred, nu1, nu2, upper_exact, upper_pred):
    print(f"{a * HARTREE_EV * 1e3:10.3f}  {b * HARTREE_EV * 1e3:10.3f}  "
          f"{p:8.4f} {q:8.4f}  {s:7.4f}  {t:7.4f}")
largest = np.max(np.abs(E_pred - E_exact)) * HARTREE_EV * 1e3
largest_drift = np.max(np.abs(E_drift - E_exact)) * HARTREE_EV * 1e3
print(f"largest energy error, constant defects: {largest:.4f} meV")
print(f"largest energy error, drifting defects: {largest_drift:.4f} meV")
print(f"largest scaled error, constant defects: {error_const:.6f}")
print(f"largest scaled error, drifting defects: {error_drift:.6f}")
print(f"largest error of the weight w: {weight_error:.5f}")
print(f"largest residual of the condition: {residual_right:.5f}")
print(f"same with weights 2/3 and 1/3 swapped: {residual_swapped:.5f}")
print("no test failed")
```

Running it gives:

```
Rydberg energy R: 13.605693 eV
U row core 3/2 (singlet, triplet): 0.816497 0.577350
U row core 1/2 (singlet, triplet): -0.577350 0.816497
singlet share in core 1/2, from operators: 0.333333
g at r = 1 bohr, zero-energy limit: 0.193124 bohr
g at r = 1 bohr, nu = 20.3: 0.193029 bohr
g at r = 1 bohr, nu = 40.7: 0.193100 bohr
(g - limit)*nu^2 at nu = 20.3, 40.7: -0.03921 -0.03920 bohr
small-difference test, muS and muT: 0.30 0.32
  nu2, exact defect M, mean (2muS+muT)/3: 8.08667 0.306572 0.306667
core splitting: 0.100 eV
well radius: 0.050 nm
well depth singlet, triplet: 15.0 40.0 eV
nu2 at the lower limit: 11.6643
single-limit defects at n = 5 (singlet, triplet): 0.09187 0.20426
single-limit defects at n = 8 (singlet, triplet): 0.09135 0.20342
single-limit defects at n = 12 (singlet, triplet): 0.09117 0.20313
jj mean defects, lower and upper series: 0.12870 0.16606
n = 2 pair: energy -4.1991 eV, singlet probability 0.00933
n = 2 pair: energy -3.7194 eV, singlet probability 0.99066
levels below the lower limit; w = weight of core 1/2
E exact/meV  E predicted/meV  nu1      nu2      w exact  w predicted
  -574.493    -574.336    4.8665   4.4913   0.0278   0.0276
  -482.203    -482.031    5.3118   4.8342   0.9629   0.9631
  -394.299    -394.258    5.8742   5.2464   0.0210   0.0210
  -302.116    -302.068    6.7108   5.8168   0.8458   0.8454
  -285.943    -285.931    6.8980   5.9374   0.1455   0.1459
  -219.892    -219.892    7.8660   6.5217   0.0226   0.0226
  -191.533    -191.522    8.4283   6.8315   0.9487   0.9487
  -172.466    -172.469    8.8820   7.0665   0.0304   0.0304
  -139.786    -139.790    9.8657   7.5327   0.0186   0.0186
  -122.069    -122.069   10.5574   7.8274   0.9107   0.9106
  -114.663    -114.666   10.8930   7.9613   0.0661   0.0662
   -96.523     -96.526   11.8726   8.3206   0.0095   0.0095
   -82.276     -82.279   12.8595   8.6396   0.0252   0.0252
largest energy error, constant defects: 0.1716 meV
largest energy error, drifting defects: 0.0192 meV
largest scaled error, constant defects: 0.000713
largest scaled error, drifting defects: 0.000078
largest error of the weight w: 0.00038
largest residual of the condition: 0.00444
same with weights 2/3 and 1/3 swapped: 0.23377
no test failed
```
